# Why random bond angles pile up at 90 degrees: verification in Python

```python
"""
Result under test: for two independent bonds, at least one isotropic, the
bond angle theta has density P = sin(theta)/2 per radian. The corrected
distribution g = P / (sin(theta)/2) is then 1 at every angle.
For a bin centred at theta_c with width D the exact share is
sin(theta_c)*sin(D/2), so dividing by the centre sine is exact.
Also tested: counting noise, peaks displaced by the sine weight, and the
effects of oxygen contact and of an interface on g.
Symbols: kappa = sharpness of a straight-pair peak, sigma = angular width,
r = Hf-O length, d = closest O-O distance. Lengths in nm, angles in degrees
when printed. Hafnium oxide values are rough typical inputs.
"""
import numpy as np
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

rng = np.random.default_rng(20)


def random_directions(*shape):
    """Isotropic unit vectors from normalised Gaussian vectors."""
    v = rng.standard_normal(shape + (3,))
    v /= np.sqrt(np.einsum('...j,...j->...', v, v))[..., None]
    return v


def bin_index(cosines, width_deg):
    angle = np.degrees(np.arccos(np.clip(cosines, -1, 1)))
    return np.minimum((angle / width_deg).astype(int),
                      int(round(180 / width_deg)) - 1)


def peak_deg(function, low_deg, high_deg):
    found = minimize_scalar(lambda t: -function(t), method='bounded',
                            bounds=np.radians([low_deg, high_deg]),
                            options={'xatol': 1e-10})
    return np.degrees(found.x)


# Bin shares: integral of the density against the product formula
width = 20.0
n_bins = 9
edges = np.radians(np.arange(n_bins + 1) * width)
centres = (edges[:-1] + edges[1:]) / 2
share = np.sin(centres) * np.sin(np.radians(width) / 2)
integrated = np.array([quad(lambda t: np.sin(t) / 2, a, b)[0]
                       for a, b in zip(edges[:-1], edges[1:])])
assert np.allclose(share, integrated, atol=1e-12)

# Many cells of atoms with six independent bonds each
n_cells, n_atoms, n_bonds = 4000, 100, 6
bonds = random_directions(n_cells * n_atoms, n_bonds)
first, second = np.triu_indices(n_bonds, 1)
gram = bonds @ bonds.transpose(0, 2, 1)
index = bin_index(gram[:, first, second], width)
pairs_per_atom = len(first)
angles_per_cell = n_atoms * pairs_per_atom
cell = np.repeat(np.arange(n_cells), n_atoms)[:, None]
counts = np.bincount((cell * n_bins + index).ravel(),
                     minlength=n_cells * n_bins).reshape(n_cells, n_bins)
del bonds, gram, index
total = counts.sum()
chi2 = np.sum((counts.sum(axis=0) - total * share)**2 / (total * share))
assert chi2 < 30  # eight degrees of freedom
noise_formula = np.sqrt(angles_per_cell * share * (1 - share))
noise_ratio = counts.std(axis=0, ddof=1) / noise_formula
assert np.all(abs(noise_ratio - 1) < 0.06)  # sampling error about 1 percent
g_cell = counts[0] / (angles_per_cell * share)
g_all = counts.sum(axis=0) / (total * share)
g_noise = np.sqrt((1 - share) / (angles_per_cell * share))

# One bond fixed, the other isotropic: the same law must hold
isotropic = random_directions(3000000)
fixed_counts = np.bincount(bin_index(isotropic[:, 2], width), minlength=n_bins)
expected = len(isotropic) * share
chi2_fixed = np.sum((fixed_counts - expected)**2 / expected)
assert chi2_fixed < 30

# Straight pair: thin out isotropic directions by a weight per solid angle
spread = 10.0
kappa = 1 / np.radians(spread)**2
keep = rng.random(len(isotropic)) < np.exp(-kappa * (1 + isotropic[:, 2]))
fine = 4.0
fine_centres = np.arange(fine / 2, 180, fine)
straight = np.bincount(bin_index(isotropic[keep, 2], fine),
                       minlength=len(fine_centres))
straight_corrected = straight / np.sin(np.radians(fine_centres))
cos_delta = (-1 + np.sqrt(1 + 4 * kappa**2)) / (2 * kappa)
straight_peak = 180 - np.degrees(np.arccos(cos_delta))
numeric_peak = peak_deg(
    lambda t: np.sin(t) * np.exp(-kappa * (1 + np.cos(t))), 140, 180)
assert abs(straight_peak - numeric_peak) < 1e-4
raw_top = fine_centres[np.argmax(straight)]
corrected_top = fine_centres[np.argmax(straight_corrected)]
assert abs(raw_top - straight_peak) <= fine / 2
assert corrected_top == fine_centres[-1]

# Gaussian peak displaced towards 90 degrees
theta0, sigma = np.radians(150.0), np.radians(12.0)
gauss_peak = peak_deg(
    lambda t: np.sin(t) * np.exp(-(t - theta0)**2 / (2 * sigma**2)), 100, 179)
true_shift = gauss_peak - np.degrees(theta0)
fixed_point = np.degrees(sigma**2 / np.tan(np.radians(gauss_peak)))
assert abs(true_shift - fixed_point) < 1e-4
linear_shift = np.degrees(sigma**2 / np.tan(theta0)
                          / (1 + sigma**2 / np.sin(theta0)**2))
assert abs(linear_shift - true_shift) < 0.1  # neglected curvature of cot

# Oxygen contact: keep only shells in which every pair clears contact
r, d = 0.21, 0.24
theta_min = 2 * np.arcsin(d / (2 * r))
cos_min = np.cos(theta_min)
trials, chunk = 10000000, 500000
pair_survivors = 0
shells = []
for _ in range(trials // chunk):
    shell = random_directions(chunk, 1)
    for size in range(1, n_bonds):
        new = random_directions(len(shell))
        clear = np.all(np.einsum('nkj,nj->nk', shell, new) <= cos_min, axis=1)
        shell = np.concatenate([shell[clear], new[clear][:, None, :]], axis=1)
        if size == 1:
            pair_survivors += len(shell)
    shells.append(shell)
shells = np.concatenate(shells)
forbidden = (1 - cos_min) / 2
assert abs(1 - pair_survivors / trials - forbidden) < 1e-3
shell_cos = (shells @ shells.transpose(0, 2, 1))[:, first, second]
shell_index = bin_index(shell_cos, width)
shell_share = np.stack([(shell_index == b).mean(axis=1)
                        for b in range(n_bins)], axis=1)
g_shell = shell_share.mean(axis=0) / share
g_shell_error = (shell_share.std(axis=0, ddof=1)
                 / np.sqrt(len(shells)) / share)
flat_norm = quad(np.sin, theta_min, np.pi)[0]
flat_mean = quad(lambda t: np.cos(t) * np.sin(t),
                 theta_min, np.pi)[0] / flat_norm
assert abs(flat_mean - (cos_min - 1) / 2) < 1e-10
cos_bound = -1 / (n_bonds - 1)
assert flat_mean < cos_bound <= shell_cos.mean()

# Interface atoms: both bonds in the same half-space. The film average below
# assumes that they keep all six bonds, so each atom supplies equally many angles
half = isotropic.copy()
half[:, 2] = abs(half[:, 2])
half_cos = np.einsum('nj,nj->n', half[::2], half[1::2])
half_share = np.bincount(bin_index(half_cos, width),
                         minlength=n_bins) / len(half_cos)
half_formula = np.array([quad(lambda t: (1 - t / np.pi) * np.sin(t), a, b)[0]
                         for a, b in zip(edges[:-1], edges[1:])])
assert np.all(abs(half_share - half_formula) < 0.002)
film = 2.0
face_fraction = 2 * r / film


def film_g(t):
    return 1 - face_fraction + face_fraction * 2 * (1 - t / np.pi)


film_peak = peak_deg(lambda t: film_g(t) * np.sin(t), 30, 150)
half_peak = peak_deg(lambda t: (1 - t / np.pi) * np.sin(t), 30, 150)

print(f"Cell: {n_atoms} Hf, {n_bonds} bonds each, {angles_per_cell} angles")
print(f"Bin width {width:.0f} deg; cells sampled {n_cells}")
print("Independent bonds: centre(deg), share, expected count, one-cell count,")
print("  g one cell, relative noise of g, g all cells")
for b in range(n_bins):
    print(f"  {np.degrees(centres[b]):5.0f} {share[b]:.4f} "
          f"{angles_per_cell * share[b]:6.1f} {counts[0, b]:4d} "
          f"{g_cell[b]:.3f} {g_noise[b]:.3f} {g_all[b]:.4f}")
print(f"Chi-square, six-bond atoms (8 dof): {chi2:.2f}")
print(f"Chi-square, one bond fixed (8 dof): {chi2_fixed:.2f}")
print(f"Measured/formula noise: {noise_ratio.min():.3f} to "
      f"{noise_ratio.max():.3f}")
print(f"Straight pair: spread {spread:.0f} deg, kappa {kappa:.2f}")
print(f"  raw peak from formula: {straight_peak:.2f} deg")
print(f"  sampled angles {straight.sum()}, bin width {fine:.0f} deg")
print(f"  tallest raw bin centre: {raw_top:.0f} deg")
print(f"  tallest corrected bin centre: {corrected_top:.0f} deg")
print(f"Gaussian g: centre {np.degrees(theta0):.0f} deg, "
      f"width {np.degrees(sigma):.0f} deg")
print(f"  raw peak {gauss_peak:.2f} deg, shift {true_shift:.2f} deg")
print(f"  linearised shift {linear_shift:.2f} deg")
print(f"Hf-O length {r:.2f} nm, closest O-O {d:.2f} nm (rough)")
print(f"Contact angle {np.degrees(theta_min):.2f} deg")
print(f"Independent pairs forbidden by contact: {forbidden:.4f}")
print(f"Six-oxygen shells: {trials} tried, {len(shells)} allowed")
print("With contact: centre(deg), raw share, g, standard error of g")
for b in range(n_bins):
    print(f"  {np.degrees(centres[b]):5.0f} {shell_share[:, b].mean():.4f} "
          f"{g_shell[b]:.3f} {g_shell_error[b]:.3f}")
print(f"Mean cosine: sampled shells {shell_cos.mean():.4f}")
print(f"  flat g above contact {flat_mean:.4f}, lower bound {cos_bound:.4f}")
print(f"Half-space atoms: raw peak {half_peak:.2f} deg")
print(f"Film {film:.1f} nm, interface fraction {face_fraction:.3f}")
print(f"  film g at 10 deg {film_g(np.radians(10)):.3f}, "
      f"at 170 deg {film_g(np.radians(170)):.3f}")
print(f"  film raw peak {film_peak:.2f} deg")
print("every check passed")
```

It prints:

```
Cell: 100 Hf, 6 bonds each, 1500 angles
Bin width 20 deg; cells sampled 4000
Independent bonds: centre(deg), share, expected count, one-cell count,
  g one cell, relative noise of g, g all cells
     10 0.0302   45.2   49 1.083 0.146 1.0008
     30 0.0868  130.2  131 1.006 0.084 0.9986
     50 0.1330  199.5  202 1.012 0.066 1.0009
     70 0.1632  244.8  222 0.907 0.058 0.9992
     90 0.1736  260.5  275 1.056 0.056 0.9991
    110 0.1632  244.8  248 1.013 0.058 1.0005
    130 0.1330  199.5  167 0.837 0.066 0.9989
    150 0.0868  130.2  148 1.136 0.084 1.0031
    170 0.0302   45.2   58 1.282 0.146 1.0022
Chi-square, six-bond atoms (8 dof): 10.31
Chi-square, one bond fixed (8 dof): 6.10
Measured/formula noise: 0.983 to 1.021
Straight pair: spread 10 deg, kappa 32.83
  raw peak from formula: 170.03 deg
  sampled angles 45610, bin width 4 deg
  tallest raw bin centre: 170 deg
  tallest corrected bin centre: 178 deg
Gaussian g: centre 150 deg, width 12 deg
  raw peak 146.24 deg, shift -3.76 deg
  linearised shift -3.70 deg
Hf-O length 0.21 nm, closest O-O 0.24 nm (rough)
Contact angle 69.70 deg
Independent pairs forbidden by contact: 0.3265
Six-oxygen shells: 10000000 tried, 846 allowed
With contact: centre(deg), raw share, g, standard error of g
     10 0.0000 0.000 0.000
     30 0.0000 0.000 0.000
     50 0.0000 0.000 0.000
     70 0.2760 1.691 0.017
     90 0.3121 1.798 0.023
    110 0.1488 0.912 0.016
    130 0.0823 0.618 0.022
    150 0.1215 1.400 0.023
    170 0.0593 1.968 0.064
Mean cosine: sampled shells -0.1822
  flat g above contact -0.3265, lower bound -0.2000
Half-space atoms: raw peak 63.76 deg
Film 2.0 nm, interface fraction 0.210
  film g at 10 deg 1.187, at 170 deg 0.813
  film raw peak 82.51 deg
every check passed
```
